# The Cahill minimum thermal conductivity of silica glass: a numerical check

```python
# Result under test: the high-temperature Cahill-Watson-Pohl conductivity
#   kappa = (1/2) (pi/6)^(1/3) kB n^(2/3) (vL + 2 vT),
# about 1.2 W/(m K) for silica glass.
# n: atoms per volume; vL, vT: longitudinal and transverse sound speeds.
# Each vibration keeps its energy for half a period (free path = wavelength/2);
# each of the three linear branches holds n modes per volume.
import numpy as np
from scipy.constants import k as kB, hbar, c as c_light, sigma, e as q_e
from scipy.integrate import quad
from scipy.optimize import brentq

n = 6.6e28
vL, vT = 5970.0, 3760.0
speeds = np.array([vL, vT, vT])

# Derived formulas
k_cut = (6 * np.pi**2 * n) ** (1 / 3)
spacing = n ** (-1 / 3)
path_min = (np.pi / 6) ** (1 / 3) * spacing
prefactor = 0.5 * (np.pi / 6) ** (1 / 3) * kB * n ** (2 / 3)
kappa_branch = prefactor * speeds
kappa_inf = kappa_branch.sum()
theta = hbar * speeds * k_cut / kB


def mode_heat(x):
    """Heat capacity of one mode in units of kB, x = hbar omega/(kB T)."""
    return (0.5 * x / np.sinh(0.5 * x)) ** 2


def branch_ratio(theta_i, T):
    """Branch conductivity at T divided by its high-temperature limit."""
    top = theta_i / T
    return 2 / top**2 * quad(lambda x: x * mode_heat(x), 0, top)[0]


def kappa(T):
    return sum(kb * branch_ratio(th, T) for kb, th in zip(kappa_branch, theta))


# Test: diffusivity of energy that flies at speed 1 and takes a random new
# direction after exponentially distributed times of mean 1
rng = np.random.default_rng(7)
walkers, flights, t_end = 20000, 320, 200.0
times = np.cumsum(rng.exponential(1.0, (walkers, flights)), axis=1)
assert times[:, -1].min() > t_end
durations = np.diff(np.minimum(times, t_end), axis=1, prepend=0.0)
x_end = (durations * rng.uniform(-1, 1, (walkers, flights))).sum(axis=1)
D_walk = np.mean(x_end**2) / (2 * t_end)
# statistical error about 1 %, finite-time error about 0.5 %
assert abs(D_walk * 3 - 1) < 0.05

# Test: explicit sum over the wavevectors of a periodic box of N_box atoms
N_box = 100000
volume = N_box / n
m = np.arange(-31, 32)
mx, my, mz = np.meshgrid(m, m, m, indexing="ij")
unit_k = 2 * np.pi / volume ** (1 / 3)
k_all = unit_k * np.sqrt(mx**2 + my**2 + mz**2)
inside = k_all <= k_cut
count = int(inside.sum())
assert k_cut < 31 * unit_k
assert abs(count / N_box - 1) < 0.01      # discreteness of the box
inside &= k_all > 0
k_box = k_all[inside]
kx_box = unit_k * mx[inside]
path_mean_box = np.mean(np.pi / k_box)
assert abs(path_mean_box / (1.5 * path_min) - 1) < 0.01


def planck_energy(omega, T):
    return hbar * omega / np.expm1(hbar * omega / (kB * T))


def kappa_box(T):
    total = 0.0
    dT = 1e-3 * T
    for v in speeds:
        omega = v * k_box
        heat = (planck_energy(omega, T + dT)
                - planck_energy(omega, T - dT)) / (2 * dT)
        lifetime = 0.5 * (2 * np.pi / omega)
        total += np.sum(heat * (v * kx_box / k_box) ** 2 * lifetime)
    return total / volume


box_hot, box_300 = kappa_box(2.0e4), kappa_box(300.0)
assert abs(box_hot / kappa_inf - 1) < 0.01
assert abs(box_300 / kappa(300.0) - 1) < 0.01
assert 1.15 < box_hot < 1.25 and 1.15 < kappa_inf < 1.25

# Test: bounds on the heat capacity and on the branch ratio
x_grid = np.linspace(0.01, 12, 2000)
assert np.all(mode_heat(x_grid) <= 1)
assert np.all(mode_heat(x_grid) >= 1 - x_grid**2 / 12)
for T in (150.0, 300.0, 600.0, 1000.0, 2000.0):
    for th in (theta[0], theta[1]):
        r = branch_ratio(th, T)
        assert 1 - th**2 / (24 * T**2) <= r <= 1
T_one_percent = brentq(lambda T: kappa(T) / kappa_inf - 0.99, 300, 5000)

# Neglected: bending of the branches, free path still wavelength/2.
# Group velocity by finite difference of a sine-shaped branch, cutoff k = 1.
def bent(q):
    return 2 / np.pi * np.sin(np.pi * q / 2)


h = 1e-5
bent_factor = 2 * quad(lambda q: q * (bent(q + h) - bent(q - h)) / (2 * h),
                       0, 1)[0]
assert abs(bent_factor - 2 * (2 / np.pi - 4 / np.pi**2)) < 1e-6

# Neglected: stiff Si-O vibrations above the cutoff (rough energy)
E_stiff_meV = 130.0
def stiff_heat(T):
    return mode_heat(E_stiff_meV * 1e-3 * q_e / (kB * T))


# Neglected: photons inside the glass (rough index, assumed photon path)
index, photon_path = 1.45, 1.0e-3
def kappa_photon(T):
    return 16 * index**2 * sigma * T**3 * photon_path / 3


def kappa_photon_modes(T):
    speed = c_light / index
    integral = quad(lambda x: x**2 * mode_heat(x), 0, 60)[0]
    heat = kB * (kB * T / hbar) ** 3 / (np.pi**2 * speed**3) * integral
    return heat * speed * photon_path / 3


for T in (300.0, 1000.0):
    assert abs(kappa_photon_modes(T) / kappa_photon(T) - 1) < 1e-6

T_soft_rough = 1900.0
kappa_measured_rough = 1.4
assert T_one_percent < T_soft_rough

W = "W/(m K)"
print(f"Atom density n: {n:.2e} m^-3")
print(f"Longitudinal speed: {vL:.0f} m/s")
print(f"Transverse speed: {vT:.0f} m/s")
print(f"Sum of speeds vL + 2 vT: {speeds.sum():.0f} m/s")
print(f"Boltzmann constant: {kB:.6e} J/K")
print(f"(pi/6)^(1/3): {(np.pi / 6) ** (1 / 3):.4f}")
print(f"n^(2/3): {n ** (2 / 3):.4e} m^-2")
print(f"Atomic spacing n^(-1/3): {spacing * 1e9:.4f} nm")
print(f"Cutoff wavevector: {k_cut * 1e-9:.3f} nm^-1")
print(f"Shortest free path: {path_min * 1e9:.4f} nm")
print(f"Mean free path over modes: {1.5 * path_min * 1e9:.4f} nm")
print(f"Same, box sum: {path_mean_box * 1e9:.4f} nm")
print(f"Cutoff temperature, longitudinal: {theta[0]:.0f} K")
print(f"Cutoff temperature, transverse: {theta[1]:.0f} K")
print(f"Longitudinal part of kappa: {kappa_branch[0]:.4f} {W}")
print(f"Each transverse part: {kappa_branch[1]:.4f} {W}")
print(f"High-temperature kappa: {kappa_inf:.4f} {W}")
print(f"Box: atoms {N_box}, wavevectors counted {count}")
print(f"Box sum at 20000 K: {box_hot:.4f} {W}")
print(f"Random walk D/(v^2 tau): {D_walk:.4f} (theory 1/3)")
print(f"kappa at 300 K, integral: {kappa(300.0):.4f} {W}")
print(f"kappa at 300 K, box sum: {box_300:.4f} {W}")
print(f"kappa at 1000 K: {kappa(1000.0):.4f} {W}")
print(f"300 K value / limit: {kappa(300.0) / kappa_inf:.3f}")
print(f"1000 K value / limit: {kappa(1000.0) / kappa_inf:.3f}")
print(f"Within 1 % of limit above: {T_one_percent:.0f} K")
print(f"Softening temperature (rough input): {T_soft_rough:.0f} K")
print(f"Measured kappa near 300 K (rough input): {kappa_measured_rough} {W}")
print(f"Bent-branch factor: {bent_factor:.3f}")
print(f"kappa with bent branches: {bent_factor * kappa_inf:.2f} {W}")
print(f"Factor for counting SiO2 units: {3 ** (-2 / 3):.3f}")
print(f"kappa counting SiO2 units: {3 ** (-2 / 3) * kappa_inf:.2f} {W}")
print(f"kappa for path = wavelength: {2 * kappa_inf:.2f} {W}")
print(f"kappa for path = 1/k: {kappa_inf / np.pi:.2f} {W}")
print(f"Longitudinal cutoff energy: {kB * theta[0] / q_e * 1e3:.1f} meV")
print(f"Stiff Si-O mode (rough input): {E_stiff_meV:.0f} meV")
print(f"Its heat capacity at 300 K: {stiff_heat(300.0):.2f} kB")
print(f"Its heat capacity at 1000 K: {stiff_heat(1000.0):.2f} kB")
print(f"Refractive index (rough input): {index}")
print(f"Photon path (assumed): {photon_path * 1e3:.1f} mm")
print(f"Photon kappa at 300 K: {kappa_photon(300.0):.3f} {W}")
print(f"Photon kappa at 1000 K: {kappa_photon(1000.0):.2f} {W}")
print("success")
```

Printed output:

```
Atom density n: 6.60e+28 m^-3
Longitudinal speed: 5970 m/s
Transverse speed: 3760 m/s
Sum of speeds vL + 2 vT: 13490 m/s
Boltzmann constant: 1.380649e-23 J/K
(pi/6)^(1/3): 0.8060
n^(2/3): 1.6332e+19 m^-2
Atomic spacing n^(-1/3): 0.2474 nm
Cutoff wavevector: 15.752 nm^-1
Shortest free path: 0.1994 nm
Mean free path over modes: 0.2992 nm
Same, box sum: 0.2989 nm
Cutoff temperature, longitudinal: 718 K
Cutoff temperature, transverse: 452 K
Longitudinal part of kappa: 0.5425 W/(m K)
Each transverse part: 0.3417 W/(m K)
High-temperature kappa: 1.2258 W/(m K)
Box: atoms 100000, wavevectors counted 100137
Box sum at 20000 K: 1.2262 W/(m K)
Random walk D/(v^2 tau): 0.3276 (theory 1/3)
kappa at 300 K, integral: 1.0572 W/(m K)
kappa at 300 K, box sum: 1.0574 W/(m K)
kappa at 1000 K: 1.2086 W/(m K)
300 K value / limit: 0.862
1000 K value / limit: 0.986
Within 1 % of limit above: 1189 K
Softening temperature (rough input): 1900 K
Measured kappa near 300 K (rough input): 1.4 W/(m K)
Bent-branch factor: 0.463
kappa with bent branches: 0.57 W/(m K)
Factor for counting SiO2 units: 0.481
kappa counting SiO2 units: 0.59 W/(m K)
kappa for path = wavelength: 2.45 W/(m K)
kappa for path = 1/k: 0.39 W/(m K)
Longitudinal cutoff energy: 61.9 meV
Stiff Si-O mode (rough input): 130 meV
Its heat capacity at 300 K: 0.17 kB
Its heat capacity at 1000 K: 0.83 kB
Refractive index (rough input): 1.45
Photon path (assumed): 1.0 mm
Photon kappa at 300 K: 0.017 W/(m K)
Photon kappa at 1000 K: 0.64 W/(m K)
success
```
